# Why shallow and deep boron in SiC are two different centres

## Question

Boron-doped p-type SiC shows two hole levels, one roughly 0.3 eV above the valence band edge and one roughly 0.6 eV above it. Both follow the boron. I have been reading them as two charge levels of the same boron atom: it gives up one hole easily and a second one with more effort, like a double acceptor.

A colleague says that the levels belong to boron on different lattice sites. How can I tell the two pictures apart, by argument and by measurement? And why should the site matter so much, when boron is missing one electron on either site?

## Answer

Your colleague's picture is the sound one. Defect calculations associate the shallow level with boron on a silicon site, B$_\mathrm{Si}$, and the deep level with boron on a carbon site, B$_\mathrm{C}$. Your last remark is the place to start, because the one missing electron already rules out the double acceptor.

### Counting the holes

Silicon and carbon each bring four valence electrons, boron three. A crystal piece of $N$ atoms has $2N$ valence orbitals, which hold $4N$ electrons. With one boron atom there are $4N-1$ electrons, hence one hole, provided that boron does not change the number of orbitals below the gap.

I checked that proviso in an sp$^3$ tight-binding model of cubic SiC with 216 atoms. With boron on either site, 432 levels lie below midgap, as in the pure host. They hold 864 electrons and 863 are present. Neutral boron therefore has one hole on either site, and filling it gives B$^-$. A further electron would have to enter a state derived from the conduction band. A $(-/2-)$ level at 0.6 eV has no orbital to use in this picture.

One single-centre reading survives the count. Neutral boron might trap a second hole and become B$^+$. The two readings to be tested are then:

- double acceptor: $(0/-)$ at 0.3 eV and $(-/2-)$ at 0.6 eV;
- amphoteric centre: $(+/0)$ at 0.3 eV and $(0/-)$ at 0.6 eV.

I keep the first in the comparison, so that the electrical argument does not lean on the count.

### A bound that one centre must obey

Let $P_0,P_1,P_2$ be the probabilities that a centre holds zero, one or two holes, and $N$ from here on the density of centres. Fill the centres, then apply reverse bias, so that emitted holes are swept away and not recaptured. The weakly bound hole leaves at rate $e_s$, the last one at rate $e_d$:

$$\dot P_2=-e_sP_2,\qquad \dot P_1=e_sP_2-e_dP_1 .$$

Suppose $e_s\gg e_d$ and look at a time $t$ with $e_st\gg1$ but $e_dt\ll1$. Every doubly filled centre has lost one hole, and almost no singly filled centre has lost its hole. The early emitted charge, in units of $q$ per volume, is

$$S_s=N P_2(0).$$

The centres that now hold one hole are those that began with one and those that began with two. The late charge is

$$S_d=N\,[P_1(0)+P_2(0)].$$

Subtracting gives

$$S_d-S_s=N P_1(0)\ge 0 .$$

**For one centre the shallow signal cannot exceed the deep signal**, however the centres were filled. The reason is the order of events: the shallow hole exists only on a centre that also holds the deep one. For 40 random initial fillings, the rate equations with the rates used below gave both amplitudes to within 0.01 hole per centre.

Two separate centres have no such link. Their signals are $N_sf_s$ and $N_df_d$, where $f_s$ and $f_d$ are the fractions holding a hole, and the ratio can take any value.

The argument assumes that both signals come from the same depth of material, that the second hole is the less tightly bound one, and that a centre keeps its structure. An atom that switches between two configurations is not covered.

### Occupation and free holes

I take four degenerate hole states at the valence edge. They give one empty configuration, four with one hole and six with two. With $x=p/N_v$, the free-hole density over the effective density of states, and $E_s,E_d$ the level heights above the valence edge, the weights for zero, one and two holes are

$$1,\qquad 4x\,e^{E_d/kT},\qquad 6x^2e^{(E_s+E_d)/kT}.$$

Each hole contributes a factor $x$, valid for a non-degenerate hole gas, and the Boltzmann factor of its binding energy. It is useful to define

$$\phi=\frac{N_v}{4}e^{-E_s/kT},\qquad\text{so that}\qquad \frac{P_2}{P_1}=\frac{6}{4}\,x\,e^{E_s/kT}=\frac{3p}{8\phi}.$$

The two one-centre readings share these weights and differ in the charge for a given number of holes.

As an example, take a layer with $N_s=10^{16}$ shallow acceptors, $N_d=2\times10^{15}$ deep acceptors and $N_D=10^{15}$ compensating donors per cm$^3$, at 300 K. With a hole mass equal to the free-electron mass, $N_v=2.51\times10^{19}$ and $\phi=5.72\times10^{13}$ cm$^{-3}$. The one-centre readings get $N=6\times10^{15}$ cm$^{-3}$, which keeps the total number of hole places the same.

**Two centres.** The deep acceptors are practically all neutral. Their ionized-to-neutral ratio is $(N_v/4)e^{-E_d/kT}/p$, and since $E_d=2E_s$ here, this equals $4\phi^2/(N_vp)\approx1.4\times10^{-6}$ at the density found below. Neutrality then requires $p+N_D$ ionized shallow acceptors, leaving $N_s-N_D-p$ neutral ones. For a single acceptor the neutral-to-ionized ratio is $4x\,e^{E_s/kT}=p/\phi$, so

$$\frac{N_s-N_D-p}{p+N_D}=\frac{p}{\phi}
\quad\Rightarrow\quad
p^2+(N_D+\phi)p-\phi(N_s-N_D)=0 .$$

The positive root, in units of $10^{15}$ cm$^{-3}$, is

$$p=\tfrac12\left[-1.057+\sqrt{1.057^2+4(0.0572)(9)}\right]=0.363 .$$

The full neutrality equation gives the same value, $3.63\times10^{14}$ cm$^{-3}$.

**Double acceptor.** Almost every centre keeps its deep hole, so $P_0\approx0$. The negative charge is then $NP_1$, with $P_1=1/(1+3p/8\phi)$, and neutrality reads

$$p+N_D=\frac{N}{1+3p/(8\phi)} .$$

The full solution is $p=4.70\times10^{14}$ cm$^{-3}$. Inserting it gives $1.47\times10^{15}$ cm$^{-3}$ on both sides. This is close to the two-centre value, so one Hall measurement at room temperature would hardly separate these two readings.

**Amphoteric centre.** Here the shallow level is a trap for a second hole, not a source of free holes. With $p$ and $NP_2$ both far below $N_D$, neutrality gives $NP_0=N_D$. Hence $P_0=1/6$, $P_1=5/6$ and

$$\frac{P_1}{P_0}=5=4x\,e^{E_d/kT}
\quad\Rightarrow\quad
p=5\,\frac{N_v}{4}e^{-E_d/kT}=\frac{20\phi^2}{N_v}=2.6\times10^{9}\ \mathrm{cm^{-3}} .$$

That is about five orders of magnitude below the two-centre result. If the 0.3 eV level supplies the free holes, it is not the $(+/0)$ level of this centre.

### What the transient would show

Take a capture cross-section of $10^{-15}$ cm$^2$ for both levels and a thermal velocity of $1.17\times10^7$ cm/s, with degeneracy factors absorbed in the cross-section. The emission times $1/(\sigma vN_ve^{-E/kT})$ at 300 K are 0.37 µs and 41 ms. I divide early from late at their geometric mean, 124 µs. Starting from equilibrium filling, the emitted charges are:

| Reading | Early (cm$^{-3}$) | Late (cm$^{-3}$) | Early/late |
|---|---:|---:|---:|
| Two centres | $8.6\times10^{15}$ | $2.0\times10^{15}$ | 4.3 |
| Double acceptor | $4.55\times10^{15}$ | $6.0\times10^{15}$ | 0.76 |
| Amphoteric | $1.5\times10^{13}$ | $5.0\times10^{15}$ | 0.003 |

The first entry is the neutral shallow density, $N_s-N_D-p=8.6\times10^{15}$ cm$^{-3}$. A measured ratio of 4.3 would exclude both one-centre readings under the stated assumptions.

The small early charge of the amphoteric centre is mostly not shallow emission. During the first 124 µs a fraction $124\ \text{µs}/41\ \text{ms}=0.003$ of the deep holes leaves, which accounts for $1.5\times10^{13}$ cm$^{-3}$. The true shallow part is smaller by far, since $P_2/P_1=3p/(8\phi)\approx1.7\times10^{-5}$.

A ratio below one does not prove the opposite. It may mean one centre, or two centres whose shallow acceptors hold fewer holes than the deep ones, because they are scarcer or poorly filled. In that case, raise the filling by cooling the sample. Free holes then freeze out, but the layer must stay neutral, so compensation limits the filling. For the double acceptor $NP_1\to N_D$, and the ratio approaches $(N-N_D)/N=0.83$. For two centres it approaches $(N_s-N_D)/N_d=4.5$ in the example. Both limits are nearly reached at 250 K, where the deep emission takes several seconds.

### Growth conditions give a second handle

For boron on two sublattices, the ratio of the populations can be changed. In the dilute limit and at equilibrium, the site densities are

$$N_{\mathrm C}\propto e^{-(E_{\mathrm C}+\mu_{\mathrm C}-\mu_{\mathrm B})/kT},\qquad
N_{\mathrm{Si}}\propto e^{-(E_{\mathrm{Si}}+\mu_{\mathrm{Si}}-\mu_{\mathrm B})/kT},$$

with the same prefactor, because the sublattices have equally many sites. The signs follow from the exchange: B$_\mathrm{C}$ sends a carbon atom to the reservoir, at cost $\mu_{\mathrm C}$, and takes a boron atom from it. Dividing,

$$\frac{N_{\mathrm C}}{N_{\mathrm{Si}}}=\exp\left[-\frac{\Delta E+\mu_{\mathrm C}-\mu_{\mathrm{Si}}}{kT}\right],\qquad \Delta E=E_{\mathrm C}-E_{\mathrm{Si}} .$$

The boron potential cancels. So does the Fermi level, if both energies refer to the same charge state.

Measure $\mu$ from the elements and let $H\approx0.7$ eV be the rough size of the formation enthalpy of SiC. Since $\mu_{\mathrm C}+\mu_{\mathrm{Si}}=-H$, the difference $\mu_{\mathrm C}-\mu_{\mathrm{Si}}$ runs from $+H$ (carbon-rich) to $-H$ (silicon-rich). The ratio therefore changes by $e^{2H/kT}$, about 5000 at 1900 K. With a model value $\Delta E=0.2$ eV it runs from 0.004 to 21.

Carbon-rich conditions thus favour B$_\mathrm{Si}$, the shallow acceptor. Real growth need not reach equilibrium, so the direction is more useful than the factor. For one centre the site balance cannot change the ratio in this way. Without compensation, a cooled double acceptor gives a ratio near one whatever the growth conditions. A cooled amphoteric centre keeps one hole and gives a ratio near zero.

### Why the carbon site is deeper

Both sites lack one electron, but the hole does not sit equally on both sublattices. At the zone centre, a carbon p orbital couples to the silicon p orbital of the same direction. Let their energies be $\bar\varepsilon\mp D$ and their coupling $V$. The upper valence state is the lower root of this two-level problem:

$$E_v=\bar\varepsilon-\sqrt{D^2+V^2}.$$

Its carbon weight is $w_{\mathrm C}=\partial E_v/\partial\varepsilon_{\mathrm C}$. Raising $\varepsilon_{\mathrm C}$ alone changes $\bar\varepsilon$ by $+\tfrac12$ and $D$ by $-\tfrac12$ per unit, so

$$w_{\mathrm C}=\frac12\left(1+\frac{D}{\sqrt{D^2+V^2}}\right).$$

Unrestricted Hartree–Fock atoms give highest occupied p levels of $-8.67$ eV for B, $-11.94$ eV for C and $-8.19$ eV for Si. Hence $D=1.88$ eV. Harrison's hopping rule gives $V=2.74$ eV, and $w_{\mathrm C}=0.78$. His older set of coefficients gives $V=4.6$ eV and $w_{\mathrm C}=0.69$.

Replacing carbon by boron raises the local p level by 3.27 eV, where the edge state has 78% of its weight. Replacing silicon lowers it by 0.48 eV, where the state has 22%. To first order, with the change made in every cell, the pushes on the valence edge are $0.78\times3.27\approx+2.6$ eV and $0.22\times(-0.48)\approx-0.1$ eV. A single boron atom acts in one cell only, so these numbers compare the two driving forces and are not level depths.

The 216-atom model adds boron's s level and the same screened Coulomb tail on either site. Its highest valence level lies 0.16 eV above the host edge for B$_\mathrm{C}$ and 0.06 eV for B$_\mathrm{Si}$. Without the p shift, the B$_\mathrm{C}$ value drops to 0.06 eV, so in this model the p shift makes the difference. The 0.06 eV of B$_\mathrm{Si}$ is not a bound level. The Coulomb tail averaged over the cell is already 0.054 eV, and the state is spread almost evenly, with 7% of its weight on the 17 atoms at and around boron. The B$_\mathrm{C}$ state has 29% there.

These heights are far below the real levels and are not converged: with 512 atoms they are 0.12 and 0.05 eV, with 1728 atoms 0.10 and 0.04 eV. The model is not self-consistent, and its gap of 6.5 eV is much too wide. I use its level order alone. Distortion matters too. I imitate distortion by rescaling boron's couplings for new bond lengths, with the bond directions kept. An off-centre B$_\mathrm{Si}$, with one bond 25% longer and three 10% shorter, then has its level at 0.12 eV. Lengthening the B$_\mathrm{C}$ bonds by 5% gives 0.26 eV. The order survives these particular distortions, but it is not robust. With the long bond at 35%, the off-centre B$_\mathrm{Si}$ reaches 0.16 eV, the value of undistorted B$_\mathrm{C}$. With Harrison's older hopping set it lies above undistorted B$_\mathrm{C}$ already at 25% (0.17 against 0.11 eV). The model shows the push from the p level; it cannot settle the order of the relaxed defects.

### How far this carries over to a real layer

The example is in the regime of a lightly doped 4H-SiC epilayer, with rough level positions and chosen densities. The assumption most strained in a diode is field-free emission. At 10 V reverse bias, neglecting the built-in voltage, the depleted layer is 0.99 µm wide and its peak field is 0.20 MV/cm, about 8% of a rough breakdown field of 2.5 MV/cm. The Poole–Frenkel effect then lowers the barrier of a single acceptor by 0.11 eV and speeds emission up by at most about 70 times, the value for escape straight along the field. At the peak field the shallow time could thus fall from 0.37 µs to about 5 ns, so the fast step needs a fast bias edge or a cooled sample. The field varies with depth, which also spreads the emission times.

The two steps stay apart. Their rate ratio is $1.1\times10^5$, and about 1600 even if the speed-up acted on the deep level alone. The last hole of a double acceptor leaves a charge of $-2$, which raises the lowering by $\sqrt2$ and the speed-up to about 400; the ratio would still be about 270. The dividing time must move, however. The deep time could shrink to about 0.1 ms at the peak field, so a cut at 124 µs would count deep holes as early and could lift the ratio of a single centre above one. A cut at a few microseconds largely avoids this.

The edge of the depleted layer needs a correction too. There the bands bend too little to empty the deep level, while the shallow one does empty. For the double acceptor, with the layer width held at 0.99 µm, this affects a quarter to a third of the layer and raises the ratio of charges from 0.76 to about 1.0, if the filling starts from flat bands. If the filling leaves a built-in layer depleted, the same correction enters at both edges and largely cancels. At constant bias the layer also shrinks while the deep holes leave, and shallow holes are recaptured at its edge. The ratio of emitted charges can then reach about 1.8, so a value near two does not decide the matter. Holding the capacitance constant during the transient keeps the width fixed and avoids this second effect. The recorded voltage then weights each charge by its depth, however. For filling from flat bands, its early/late ratio is about 1.4 for the double acceptor and about 7 for two centres. Direct tunnelling from the shallow level, with an exponent of about 55, is negligible here.

Other simplifications move the free-hole density more than the verdict. With emission rates held fixed, doubling the hole mass raises $p$ to $7.6\times10^{14}$ cm$^{-3}$ and changes the charge ratio from 4.3 to 4.1. Splitting the shallow level by $\pm0.03$ eV between inequivalent lattice sites gives $5.0\times10^{14}$ cm$^{-3}$ and 4.3. At 500 K the original model has $p=5.9\times10^{15}$ cm$^{-3}$, so a room-temperature hole density understates the shallow acceptor density badly.

A ratio well above one, such as 4.3, tells you that there are two centres, but not what the deep one is. A boron–vacancy pair would pass the same electrical test. Naming it B$_\mathrm{C}$ rests on defect calculations, supported here only by the level order of the undistorted model; a deep signal that grows relative to the shallow one towards silicon-rich growth would fit that assignment. It would not prove it, because a pair of B$_\mathrm{Si}$ and a carbon vacancy would follow the same direction, though more weakly. The numerical output below lists the values used.

## Numbers as computed

```
B atom s, p levels: -13.48, -8.67 eV
C atom s, p levels: -19.21, -11.94 eV
Si atom s, p levels: -14.72, -8.19 eV
p shift B-C, B-Si: 3.27, -0.48 eV
lattice constant, bond: 4.36, 1.888 angstrom
hopping unit hbar^2/(m d^2): 2.138 eV
dielectric constant, core length: 9.7, 1.0 angstrom
half p difference D, coupling V: 1.88, 2.74 eV
carbon weight of valence edge: 0.783
model gap (too wide): 6.52 eV
atoms, valence orbitals: 216, 432
levels below midgap, B on Si, C: 432, 432
holes, B on Si, C: 1, 1
model level B on Si, 216 atoms: 0.056 eV
model level B on C, 216 atoms: 0.158 eV
same two levels, 512 atoms: 0.047, 0.120 eV
B on C without p shift: 0.062 eV
B on Si, bonds 10% shorter: 0.050 eV
B on Si, off centre: 0.117 eV
B on C, bonds 5% longer: 0.258 eV
input levels shallow, deep: 0.30, 0.60 eV
shallow, deep, donor density: 1.0e+16, 2.0e+15, 1.0e+15 cm^-3
one-centre density: 6.0e+15 cm^-3
T, kT, Nv: 300 K, 0.02585 eV, 2.509e+19 cm^-3
phi: 5.724e+13 cm^-3
p two centres, full: 3.628e+14 cm^-3
p two centres, closed form: 3.628e+14 cm^-3
p double acceptor: 4.703e+14 cm^-3
p amphoteric centre: 2.611e+09 cm^-3
p two centres at 500 K: 5.860e+15 cm^-3
cross-section, velocity: 1e-15 cm^2, 1.17e+07 cm/s
emission time shallow: 0.374 us
emission time deep: 41.0 ms
time dividing the two steps: 124 us
early, late charge/q, two centres: 8.64e+15, 1.99e+15 cm^-3
  early/late ratio: 4.33
early, late charge/q, double acceptor: 4.55e+15, 5.98e+15 cm^-3
  early/late ratio: 0.76
early, late charge/q, amphoteric: 1.52e+13, 4.98e+15 cm^-3
  early/late ratio: 0.00304
growth T, |Hf|, dE: 1900 K, 0.7 eV, 0.2 eV
C-site/Si-site boron, C-rich: 4.10e-03
C-site/Si-site boron, Si-rich: 21.2
change between limits: 5170 times
bias, depletion width: 10 V, 0.99 um
peak field: 0.203 MV/cm
peak field/rough breakdown field 2.5 MV/cm: 0.081
Poole-Frenkel lowering, speed-up: 0.110 eV, 70
rate ratio, least with speed-up: 1.10e+05, 1575
tunnelling exponent, shallow level: 55
hole mass 1 -> 2: p 7.59e+14 cm^-3, ratio 4.14
site split +-0.03 eV: p 5.03e+14 cm^-3, ratio 4.26
```
